# Long-Time Survival of a Diffusing Acid Among Immobile Quenchers: verification in Python

```python
"""
Result under test: a diffusing acid among immobile, perfect, Poisson-placed
quenchers in three dimensions has, averaged over quencher positions,
    -ln S(t) -> C n^(2/5) (D t)^(3/5),  C = (10 pi/3) (pi/2)^(3/5).
S: survival probability; n: quencher density; a: capture radius;
D: acid diffusion coefficient; t: time. "Cost" always means -ln(probability).
Lengths are in nm and times in s unless lattice units are stated.
The upper bound on S uses a torus of side ell, cubes of side b, and a ground
state truncated at a height eta = sqrt(epsilon/ell^3).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

pi = np.pi
rng = np.random.default_rng(2718)

# Rough typical values for a thin chemically amplified EUV resist
n = 0.05                 # quenchers per nm^3
a = 0.5                  # nm
D = 1.0                  # nm^2/s
bake = 60.0              # s
temperature = 363.0      # K
film = 40.0              # nm
acid_density = 0.02      # per nm^3
quencher_D = 0.01        # nm^2/s
quencher_diameter = 0.7  # nm
permittivity = 3.5       # relative
wafer_diameter = 300e6   # nm

C = (10 * pi / 3) * (pi / 2) ** 0.6


def best_radius(Dt, density=n):
    return (pi * Dt / (2 * density)) ** 0.2


def leading_cost(Dt, density=n):
    return C * density ** 0.4 * Dt ** 0.6


def swept_volume(Dt):
    return 4*pi*a**3/3 + 4*pi*a*Dt + 8*a**2*np.sqrt(pi*Dt)


def smoluchowski_cost(Dt):
    return n * swept_volume(Dt)


def confinement_cost(Dt, radius):
    """Cost of staying inside a ball after starting at its centre."""
    x = pi**2 * Dt / radius**2
    k = np.arange(1, 61)
    series = np.sum((-1.0)**(k + 1) * np.exp(-(k**2 - 1) * x))
    return x - np.log(2 * series)


def cavity_optimum(Dt):
    """Best cavity bound with finite capture radius: cost and path radius."""
    r0 = best_radius(Dt)

    def cost(s):
        return 4*pi*n*(s*r0 + a)**3/3 + confinement_cost(Dt, s*r0)

    fit = minimize_scalar(cost, bounds=(0.3, 2.5), method="bounded",
                          options={"xatol": 1e-10})
    return fit.fun, fit.x * r0


# ---- Radial diffusion solved by finite volumes ----
def radial_survival(r_in, r_out, cells, absorb_in, absorb_out, Dt):
    edges = np.linspace(r_in, r_out, cells + 1)
    volume = 4*pi/3 * np.diff(edges**3)
    conductance = 4*pi*edges**2 / (edges[1] - edges[0])
    conductance[0] *= 2.0 if absorb_in else 0.0
    conductance[-1] *= 2.0 if absorb_out else 0.0
    diagonal = (conductance[:-1] + conductance[1:]) / volume
    off = -conductance[1:-1] / np.sqrt(volume[:-1] * volume[1:])
    rates, modes = eigh_tridiagonal(diagonal, off)
    root = np.sqrt(volume)
    survival = modes @ (np.exp(-rates*Dt) * (modes.T @ root)) / root
    return rates[0], survival, volume


ball_R, ball_Dt = 2.0, 0.6
ball_rate, ball_survival, _ = radial_survival(
    0.0, ball_R, 500, False, True, ball_Dt)
assert abs(ball_rate * ball_R**2 / pi**2 - 1) < 1e-3
centre_formula = np.exp(-confinement_cost(ball_Dt, ball_R))
assert abs(ball_survival[0] / centre_formula - 1) < 2e-3

sweep_Dt = 5.0
_, outside, shell = radial_survival(a, 20.0, 1200, True, False, sweep_Dt)
sweep_numeric = 4*pi*a**3/3 + np.sum(shell * (1 - outside))
assert abs(sweep_numeric / swept_volume(sweep_Dt) - 1) < 5e-3

# ---- Direct minimization of the two competing costs ----
trial_Dt = 1234.0
trial = minimize_scalar(
    lambda R: 4*pi*n*R**3/3 + pi**2*trial_Dt/R**2,
    bounds=(1, 50), method="bounded", options={"xatol": 1e-9})
assert abs(trial.fun / leading_cost(trial_Dt) - 1) < 1e-9
assert abs(trial.x / best_radius(trial_Dt) - 1) < 1e-5
empty_share = (4*pi*n*trial.x**3/3) / trial.fun
assert abs(empty_share - 0.4) < 1e-5


# ---- Inequalities behind the upper bound, on 3D grids of unit spacing ----
def grid_laplacian(m, periodic):
    main = 2*np.ones(m)
    if not periodic:
        main[[0, -1]] = 1
    line = diags([main, -np.ones(m-1), -np.ones(m-1)],
                 [0, 1, -1]).tolil()
    if periodic:
        line[0, m-1] = line[m-1, 0] = -1
    line, one = line.tocsr(), identity(m, format="csr")
    return (kron(kron(line, one), one) + kron(kron(one, line), one)
            + kron(kron(one, one), line)).tocsr()


def ground_state(operator, free):
    sites = np.flatnonzero(free.ravel())
    reduced = operator[sites][:, sites]
    value, vector = eigsh(reduced, k=1, which="SA", ncv=60, tol=1e-6,
                          maxiter=4000, v0=np.ones(len(sites)))
    full = np.zeros(free.size)
    full[sites] = np.abs(vector[:, 0])
    return value[0], full


# A quencher at a cube corner is the least effective position
m = 20
x, y, z = np.indices((m, m, m)) + 0.5
corner_a = 4.0
cube_rate, _ = ground_state(grid_laplacian(m, False),
                            x*x + y*y + z*z > corner_a**2)
cube_bound = corner_a / (np.sqrt(3) * m**3)
assert cube_rate > cube_bound

# Torus: a slab violates the free-space bound but obeys the corrected one
ell = 24
torus = grid_laplacian(ell, True)
x, y, z = np.indices((ell, ell, ell))
fk = pi**2 * (4*pi/3)**(2/3)
slab = x < 18
slab_rate, _ = ground_state(torus, slab)
slab_free_bound = fk / slab.sum()**(2/3)
torus_price = 3*pi**2 / ell**2
assert slab_rate < slab_free_bound
assert slab_rate + torus_price > slab_free_bound
ball = (x-12)**2 + (y-12)**2 + (z-12)**2 <= 7.2**2
ball_torus_rate, _ = ground_state(torus, ball)
assert ball_torus_rate + torus_price > fk / ball.sum()**(2/3)

# Truncate the ground state of a cavity surrounded by occupied cubes
free = np.ones((ell, ell, ell), bool)
cube = 6
for cell in np.ndindex(4, 4, 4):
    if max(cell) < 2:
        continue
    centre = np.array(cell)*cube + rng.integers(cube, size=3)
    distance2 = sum(((q - c + ell//2) % ell - ell//2)**2
                    for q, c in zip((x, y, z), centre))
    free[distance2 <= 2] = False
cavity_rate, phi = ground_state(torus, free)
epsilon = 0.01
cut = np.maximum(phi - np.sqrt(epsilon/ell**3), 0)
cut_rate = cut @ (torus @ cut) / (cut @ cut)
cut_bound = cavity_rate / (1 - 2*np.sqrt(epsilon))
assert cut_rate <= cut_bound * (1 + 1e-5)


# ---- Rigorous bound on survival from above, relative to leading cost ----
def proven_fraction(Dt):
    r0 = best_radius(Dt)
    L = np.logspace(0.2, 3, 70)[:, None, None]
    cube_number = np.logspace(0, 10, 80)[None, :, None]  # n b^3
    eps = np.logspace(-9, -1, 70)[None, None, :]
    keep = 1 - 2*np.sqrt(eps)
    unit = 10*pi/3
    extra = (np.sqrt(3)*pi**2*L**3*cube_number
             / (0.6*n*a*eps*r0**2)) / unit
    entropy = np.log(2)*L**3 / (unit*cube_number)
    return np.max(keep**0.6 - extra - 1.8*keep/L**2 - entropy)


huge_Dt = [1e25, 1e35, 1e45]
lower_fraction = [proven_fraction(q) for q in huge_Dt]
upper_fraction = [cavity_optimum(q)[0]/leading_cost(q) for q in huge_Dt]
assert lower_fraction[0] < lower_fraction[1] < lower_fraction[2]
assert lower_fraction[2] > 0.95
assert all(lo < hi for lo, hi in zip(lower_fraction, upper_fraction))
assert abs(upper_fraction[2] - 1) < 1e-3


# ---- Lattice walks among dense traps, by a resampled population ----
def lattice_population(nu, times, members, side):
    moves = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                      [0, -1, 0], [0, 0, 1], [0, 0, -1]])
    rows = np.arange(members)
    visited = np.zeros((members, side**3), bool)
    visited[:, 0] = True
    position = np.zeros((members, 3), int)
    distinct = np.ones(members)
    logw = np.zeros(members)
    log_survival = -nu
    result = {}
    for step in range(1, max(times) + 1):
        position = (position + moves[rng.integers(6, size=members)]) % side
        site = position @ np.array([side**2, side, 1])
        fresh = ~visited[rows, site]
        visited[rows, site] = True
        distinct += fresh
        logw -= nu * fresh
        top = logw.max()
        weight = np.exp(logw - top)
        if step in times:
            result[step] = (-(log_survival + top + np.log(weight.mean())),
                            np.average(distinct, weights=weight))
        if weight.sum()**2 / np.sum(weight**2) < members/2:
            log_survival += top + np.log(weight.mean())
            ladder = np.cumsum(weight) / weight.sum()
            ladder[-1] = 1.0
            points = (rng.random() + rows) / members
            copies = np.bincount(np.searchsorted(ladder, points),
                                 minlength=members)
            dead = np.flatnonzero(copies == 0)
            source = np.repeat(rows, np.maximum(copies - 1, 0))
            visited[dead] = visited[source]
            position[dead] = position[source]
            distinct[dead] = distinct[source]
            logw[:] = 0
    return result


def lattice_cavity_cost(nu, steps):
    """Best site-centred trap-free ball, with exact confinement probability."""
    axis = np.arange(-4, 5)
    points = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    costs = []
    for radius2 in range(2, 13):
        inside = points[np.sum(points**2, axis=1) <= radius2]
        hop = (np.abs(inside[:, None] - inside[None]).sum(axis=2) == 1)/6
        mu, modes = np.linalg.eigh(hop)
        middle = np.flatnonzero(np.all(inside == 0, axis=1))[0]
        stay = np.sum(modes[middle] * mu**steps * modes.sum(axis=0))
        costs.append(nu*len(inside) - np.log(stay))
    return min(costs)


nu = 2.0
early, late = 200, 800
population = lattice_population(nu, (early, late), 1500, 20)
cost_early = population[early][0]
cost_late, survivor_sites = population[late]
lattice_slope = np.log(cost_late/cost_early) / np.log(late/early)
lattice_ball = lattice_cavity_cost(nu, late)
free_sites = []
for _ in range(200):
    step_axis = rng.integers(3, size=late)
    steps = np.zeros((late, 3), int)
    steps[np.arange(late), step_axis] = rng.choice([-1, 1], size=late)
    track = np.vstack(([0, 0, 0], np.cumsum(steps, axis=0)))
    code = (track + 1000) @ np.array([4000000, 2000, 1])
    free_sites.append(len(np.unique(code)))
free_sites = np.mean(free_sites)
# Loose limits: at the late time this population is not converged and
# overestimates the cost by about 5 percent
assert 0.7*lattice_ball < cost_late < 1.03*lattice_ball
assert cost_late < 0.5*nu*free_sites
assert survivor_sites < 0.3*free_sites
assert 0.5 < lattice_slope < 0.85


# ---- Continuum acids among explicit random quenchers, early times ----
def simulated_survival(duration, acids, dt=0.02, side=16.0, batch=250):
    survivors = 0
    for _ in range(acids // batch):
        number = rng.poisson(n*side**3, size=batch)
        traps = rng.uniform(-side/2, side/2, (batch, number.max(), 3))
        absent = 1e3*(np.arange(number.max())[None] >= number[:, None])
        acid = np.zeros((batch, 3))
        gap = np.sqrt(np.sum(traps**2, axis=2)) - a + absent
        alive = gap.min(axis=1) > 0
        traps, absent = traps[alive], absent[alive]
        acid, gap = acid[alive], gap[alive]
        for _ in range(round(duration/dt)):
            if len(acid) == 0:
                break
            acid = acid + rng.normal(size=acid.shape)*np.sqrt(2*D*dt)
            delta = traps - acid[:, None]
            delta -= side*np.round(delta/side)
            new = np.sqrt(np.einsum("ijk,ijk->ij", delta, delta)) - a + absent
            # Chance that the path touched a quencher within the time step
            touch = np.exp(-np.maximum(gap, 0)*np.maximum(new, 0)/(D*dt))
            alive = rng.random(len(acid)) < np.prod(1 - touch, axis=1)
            gap = new
            if not alive.all():
                traps, absent = traps[alive], absent[alive]
                acid, gap = acid[alive], gap[alive]
        survivors += len(acid)
    return survivors / acids


short_time, acids = 5.0, 3000
short_survival = simulated_survival(short_time, acids)
short_error = np.sqrt(short_survival*(1-short_survival)/acids)
short_ratio = -np.log(short_survival)/smoluchowski_cost(D*short_time)
# Allowance covers counting noise and the locally flat contact correction
assert 0.88 < short_ratio < 1.08

# ---- Crossing of the free-path and empty-cavity bounds ----
# Loosely confined paths cost less than either bound well before this crossing,
# so it does not tell when confined paths take over.
takeover_formula = (5/6)**2.5*(pi/2)**1.5*n**-1.5*a**-2.5 / D
takeover_root = brentq(
    lambda t: 4*pi*a*n*D*t - leading_cost(D*t), 10, 1e6)
assert abs(takeover_formula/takeover_root - 1) < 1e-8
takeover = brentq(
    lambda t: smoluchowski_cost(D*t) - cavity_optimum(D*t)[0], 100, 1e5)
takeover_cost, takeover_R = cavity_optimum(D*takeover)

# ---- Size of the experiment and of neglected effects ----
wafer_acids = pi*(wafer_diameter/2)**2*film*acid_density
last_acid = brentq(
    lambda t: smoluchowski_cost(D*t) - np.log(wafer_acids), 1, 1e4)
packing = pi*n*quencher_diameter**3/6
pressure_factor = (1+packing+packing**2-packing**3)/(1-packing)**3
quencher_move = np.sqrt(6*quencher_D*takeover)
onsager = const.e**2/(4*pi*const.epsilon_0*permittivity
                      * const.k*temperature)*1e9
film_time = 2*n*(film/2)**5/(pi*D)

print(f"Quencher density n = {n:.3f} nm^-3; capture radius a = {a:.2f} nm")
print(f"Acid D = {D:.2f} nm^2/s; bake = {bake:.0f} s at {temperature:.0f} K")
print(f"Film = {film:.0f} nm; acid density = {acid_density:.3f} nm^-3")
print(f"Asymptotic constant C = {C:.5f} (dimensionless)")
print(f"Emptiness share of optimum cost = {empty_share:.4f}")
print(f"Ball decay rate*R^2/pi^2, numeric = {ball_rate*ball_R**2/pi**2:.6f}")
print(f"Centre survival at Dt/R^2={ball_Dt/ball_R**2:.2f}: "
      f"numeric {ball_survival[0]:.5f}, series {centre_formula:.5f}")
print(f"Swept volume at Dt={sweep_Dt:.0f} nm^2: numeric "
      f"{sweep_numeric:.3f}, formula {swept_volume(sweep_Dt):.3f} nm^3")
print(f"Occupied cube: eigenvalue/bound = {cube_rate/cube_bound:.3f}")
print(f"Torus slab: eigenvalue {slab_rate:.5f}, free-space bound "
      f"{slab_free_bound:.5f}, torus price {torus_price:.5f} (grid units)")
print(f"Truncated state: quotient {cut_rate:.5f}, bound {cut_bound:.5f}")
for q, lo, hi in zip(huge_Dt, lower_fraction, upper_fraction):
    print(f"Dt={q:.0e} nm^2: cost/leading cost between {lo:.4f} and {hi:.4f}")
print(f"Lattice: trap fraction {1-np.exp(-nu):.4f}; steps {early}, {late}")
print(f"Lattice survival costs (late one unconverged, high) = {cost_early:.2f}, {cost_late:.2f}")
print(f"Lattice effective exponent (unconverged, high) = {lattice_slope:.3f}")
print(f"Lattice best site-centred ball cost at {late} steps = {lattice_ball:.2f}")
print(f"Lattice mean-field cost at {late} steps = {nu*free_sites:.1f}")
print(f"Lattice continuum leading cost = {leading_cost(late/6, nu):.1f}")
print(f"Distinct sites: survivors (unconverged, low) {survivor_sites:.1f}, free {free_sites:.1f}")
print(f"Simulated S at {short_time:.0f} s = {short_survival:.4f} "
      f"+/- {short_error:.4f} ({acids} acids)")
print(f"Smoluchowski S at {short_time:.0f} s = "
      f"{np.exp(-smoluchowski_cost(D*short_time)):.4f}")
for t in (bake, 1e3, 1e4):
    full, radius = cavity_optimum(D*t)
    print(f"t={t:.0f} s: costs Smoluchowski {smoluchowski_cost(D*t):.2f}, "
          f"leading {leading_cost(D*t):.2f}, cavity {full:.2f}; "
          f"R={radius:.2f} nm")
print(f"Leading-order R0 at bake = {best_radius(D*bake):.3f} nm")
print(f"Free-path/empty-cavity crossing, leading terms = {takeover_formula:.1f} s")
print(f"Free-path/empty-cavity crossing, full bounds = {takeover:.1f} s "
      f"= {takeover/60:.2f} min")
print(f"At full-bound crossing: cavity cost {takeover_cost:.2f}, R={takeover_R:.2f} nm")
print(f"Initial acids on 300 mm wafer = {wafer_acids:.3e}; "
      f"ln(number) = {np.log(wafer_acids):.2f}")
print(f"Smoluchowski time to one acid per wafer = {last_acid:.1f} s")
print(f"Best-cavity cost at that time = {cavity_optimum(D*last_acid)[0]:.2f}")
print(f"Assumed quencher D = {quencher_D:.3f} nm^2/s")
print(f"Quencher rms motion by full-bound crossing = {quencher_move:.2f} nm")
print(f"Acid-to-quencher number ratio = {acid_density/n:.2f}")
print(f"Time when leading cavity diameter equals film = {film_time:.3e} s")
print(f"Quencher diameter = {quencher_diameter:.2f} nm; "
      f"hard-sphere pressure factor = {pressure_factor:.4f}")
print(f"Loss rate matching cavity cost at full-bound crossing = "
      f"{takeover_cost/takeover:.4f} s^-1")
print(f"Free-ion Onsager length (relative permittivity {permittivity:.1f}) "
      f"= {onsager:.2f} nm")
print("finished without a failed check")
```

Output:

```
Quencher density n = 0.050 nm^-3; capture radius a = 0.50 nm
Acid D = 1.00 nm^2/s; bake = 60 s at 363 K
Film = 40 nm; acid density = 0.020 nm^-3
Asymptotic constant C = 13.73095 (dimensionless)
Emptiness share of optimum cost = 0.4000
Ball decay rate*R^2/pi^2, numeric = 0.999998
Centre survival at Dt/R^2=0.15: numeric 0.44972, series 0.44972
Swept volume at Dt=5 nm^2: numeric 39.857, formula 39.866 nm^3
Occupied cube: eigenvalue/bound = 3.390
Torus slab: eigenvalue 0.02728, free-space bound 0.05394, torus price 0.05140 (grid units)
Truncated state: quotient 0.07732, bound 0.09486
Dt=1e+25 nm^2: cost/leading cost between 0.8094 and 1.0000
Dt=1e+35 nm^2: cost/leading cost between 0.9474 and 1.0000
Dt=1e+45 nm^2: cost/leading cost between 0.9858 and 1.0000
Lattice: trap fraction 0.8647; steps 200, 800
Lattice survival costs (late one unconverged, high) = 112.43, 292.03
Lattice effective exponent (unconverged, high) = 0.689
Lattice best site-centred ball cost at 800 steps = 309.06
Lattice mean-field cost at 800 steps = 1084.0
Lattice continuum leading cost = 341.3
Distinct sites: survivors (unconverged, low) 52.2, free 542.0
Simulated S at 5 s = 0.1343 +/- 0.0062 (3000 acids)
Smoluchowski S at 5 s = 0.1362
t=60 s: costs Smoluchowski 20.25, leading 48.33, cavity 54.49; R=4.33 nm
t=1000 s: costs Smoluchowski 319.79, leading 261.39, cavity 281.23; R=7.74 nm
t=10000 s: costs Smoluchowski 3159.34, leading 1040.61, cavity 1090.78; R=12.38 nm
Leading-order R0 at bake = 4.519 nm
Free-path/empty-cavity crossing, leading terms = 631.5 s
Free-path/empty-cavity crossing, full bounds = 727.8 s = 12.13 min
At full-bound crossing: cavity cost 233.46, R=7.25 nm
Initial acids on 300 mm wafer = 5.655e+16; ln(number) = 38.57
Smoluchowski time to one acid per wafer = 116.6 s
Best-cavity cost at that time = 80.18
Assumed quencher D = 0.010 nm^2/s
Quencher rms motion by full-bound crossing = 6.61 nm
Acid-to-quencher number ratio = 0.40
Time when leading cavity diameter equals film = 1.019e+05 s
Quencher diameter = 0.70 nm; hard-sphere pressure factor = 1.0367
Loss rate matching cavity cost at full-bound crossing = 0.3208 s^-1
Free-ion Onsager length (relative permittivity 3.5) = 13.15 nm
finished without a failed check
```
